**Equilibrium cross-noise of a conductor in a magnetic field**

The program tests $S_{ij}=V\hbar\omega\coth(\hbar\omega/2kT)\,\frac12[\sigma_{ij}+\sigma_{ji}^*]$, where $S_{ij}$ is the two-sided symmetrized spectrum of the volume-summed currents, $V$ the volume, $T$ the temperature and $\sigma_{ij}$ the conductivity. On a 16-site quantum lattice it asserts that the current after a weak field kick agrees with the equilibrium fluctuations; the largest difference is $2.4\times10^{-7}$ of the largest entry found for the square lattice. It also asserts that the real cross-noise vanishes for fourfold or aligned mirror symmetry, that tilted anisotropy restores it, and that reversing the field exchanges the indices. A simulation of randomly colliding particles agrees with the theorem, after averaging over bands of eight frequencies, within 1.4 % of the largest band value, for isotropic and for tilted anisotropic masses. At zero frequency the simulated ratio $S_{xy}/S_{xx}$ is 0.028 in the isotropic case, against a theoretical zero and a sampling error of about 0.018; with tilted masses it is −0.516, against −0.500. Further assertions cover the Drude formulas, the commutator, its sum rule and the delay of greatest correlation. For the GaAs-like example the output shows zero cross-noise at zero frequency and $\mathrm{Im}\,S_{xy}/S_{xx}=-0.89$ at the cyclotron frequency of 83.6 GHz.

## Numerical verification

```python
"""Equilibrium current noise of a conductor in a magnetic field B along z.

Result under test (fluctuation-dissipation theorem):
  S_ij(w) = V hbar w coth(hbar w / 2kT) * [sigma_ij(w) + conj(sigma_ji(w))] / 2
S_ij: two-sided spectrum, integral of exp(iwt) <{J_i(t), J_j(0)}>/2 over t;
J_i: volume-summed current; sigma_ij: conductivity for fields exp(-iwt).
Isotropy about B makes S_xy = i V hbar w coth(hbar w / 2kT) Im sigma_xy(w):
zero at w = 0, imaginary and odd in w otherwise.
w_c = qB/m is the signed cyclotron frequency, tau the scattering time.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.special import gamma

TURN = np.array([[0.0, 1.0], [-1.0, 0.0]])   # (v x B) = B * TURN @ v


def hermitian_part(matrix):
    return 0.5 * (matrix + matrix.conj().T)


def conductivity(omega, mass, charge_field, tau, density_charge2):
    """Solve the equation of motion with a 2x2 mass tensor."""
    force = mass * (1 / tau - 1j * omega) - charge_field * TURN
    return density_charge2 * np.linalg.inv(force)


def drude_xx(omega, omega_c, tau, sigma0):
    a = 1 - 1j * omega * tau
    return sigma0 * a / (a**2 + (omega_c * tau)**2)


def drude_xy(omega, omega_c, tau, sigma0):
    a = 1 - 1j * omega * tau
    return sigma0 * omega_c * tau / (a**2 + (omega_c * tau)**2)


# ---- Quantum lattice: kick response against equilibrium fluctuations ----
# Units hbar = charge = hopping = lattice spacing = 1.
TEMP, WIDTH = 0.7, 0.3
SIDE = np.arange(4) - 1.5
X, Y = [c.ravel() for c in np.meshgrid(SIDE, SIDE, indexing="ij")]
DIPOLES = [np.diag(X), np.diag(Y)]


def lattice_hamiltonian(flux, potential):
    distance = np.hypot(X[:, None] - X[None, :], Y[:, None] - Y[None, :])
    phase = 0.5 * flux * (X[:, None] * Y[None, :] - Y[:, None] * X[None, :])
    hopping = np.where(np.abs(distance - 1) < 1e-9, -np.exp(1j * phase), 0)
    return hopping + np.diag(potential)


def dissipation_from_noise(ham, freqs):
    """Symmetrized noise / (w coth(w/2T)), smoothed by a Gaussian."""
    energy, states = np.linalg.eigh(ham)
    prob = np.exp(-(energy - energy[0]) / TEMP)
    prob /= prob.sum()
    currents = [states.conj().T @ (1j * (ham @ p - p @ ham)) @ states
                for p in DIPOLES]
    gap = energy[None, :] - energy[:, None]
    safe = np.where(np.abs(gap) < 1e-9, 1e-9, gap)
    weight = 0.5 * (prob[:, None] + prob[None, :])
    weight = weight * np.tanh(safe / (2 * TEMP)) / safe
    out = np.zeros((len(freqs), 2, 2), complex)
    for k, f in enumerate(freqs):
        window = np.exp(-0.5 * ((f - gap) / WIDTH)**2)
        window *= np.sqrt(2 * np.pi) / WIDTH
        for i in range(2):
            for j in range(2):
                out[k, i, j] = np.sum(weight * window
                                      * currents[i] * currents[j].T)
    return out


def dissipation_from_kick(ham, freqs):
    """Hermitian part of sigma from the current after a weak field pulse."""
    dt, kick = 0.02, 1e-3
    times = dt * np.arange(1301)
    rho = expm(-ham / TEMP)
    rho /= np.trace(rho).real
    step = expm(-1j * ham * dt)
    currents = [1j * (ham @ p - p @ ham) for p in DIPOLES]
    signal = np.zeros((2, 2, len(times)))
    for j in range(2):
        u = expm(1j * kick * DIPOLES[j])
        change = (u @ rho @ u.conj().T - u.conj().T @ rho @ u) / (2 * kick)
        for k in range(len(times)):
            for i in range(2):
                signal[i, j, k] = np.sum(change * currents[i].T).real
            change = step @ change @ step.conj().T
    damp = np.exp(-0.5 * (WIDTH * times)**2)
    return np.array([hermitian_part(simpson(
        signal * damp * np.exp(1j * f * times), x=times, axis=-1))
        for f in freqs])


freqs = np.linspace(-3, 3, 13)
square = lattice_hamiltonian(0.8, 0 * X)
mirror = lattice_hamiltonian(0.8, 0.5 * X**2)
tilted = lattice_hamiltonian(0.8, 0.5 * X * Y)
tilted_reversed = lattice_hamiltonian(-0.8, 0.5 * X * Y)
noise_square = dissipation_from_noise(square, freqs)
noise_mirror = dissipation_from_noise(mirror, freqs)
noise_tilted = dissipation_from_noise(tilted, freqs)
noise_reversed = dissipation_from_noise(tilted_reversed, freqs)
scale = np.abs(noise_square).max()
fdt_error = max(
    np.abs(dissipation_from_kick(square, freqs) - noise_square).max(),
    np.abs(dissipation_from_kick(tilted, freqs) - noise_tilted).max()) / scale
assert fdt_error < 1e-5          # finite kick strength and time step
assert np.abs(noise_square[:, 0, 1].real).max() < 1e-9 * scale
assert np.abs(noise_mirror[:, 0, 1].real).max() < 1e-9 * scale
lattice_imag = np.abs(noise_square[:, 0, 1].imag).max() / scale
lattice_real = np.abs(noise_tilted[:, 0, 1].real).max() / scale
assert lattice_imag > 0.02 and lattice_real > 0.02
# Onsager: reversing B exchanges the indices
assert np.abs(noise_tilted
              - noise_reversed.transpose(0, 2, 1)).max() < 1e-9 * scale


# ---- Classical particles with random thermalizing collisions ----
# Units tau = kT = charge = 1; exact sampling of the process at step dt.
def simulated_noise(mass, field, seed, particles=3000, steps=2048, dt=0.1):
    rng = np.random.default_rng(seed)
    inverse_mass = np.linalg.inv(mass)
    root = np.linalg.cholesky(inverse_mass)
    rotate = expm(field * inverse_mass @ TURN * dt)
    v = rng.standard_normal((particles, 2)) @ root.T
    history = np.empty((steps, particles, 2))
    for k in range(steps):
        history[k] = v
        v = v @ rotate.T
        hit = np.flatnonzero(rng.random(particles) < 1 - np.exp(-dt))
        v[hit] = rng.standard_normal((len(hit), 2)) @ root.T
    amplitude = np.fft.rfft(history, axis=0)[:161].conj() * dt
    spectrum = np.array([a.T @ a.conj() for a in amplitude])
    omega = 2 * np.pi * np.arange(161) / (steps * dt)
    return omega, spectrum / (particles * steps * dt)


def compare_simulation(mass, field, seed):
    omega, spectrum = simulated_noise(mass, field, seed)
    theory = np.array([2 * hermitian_part(
        conductivity(w, mass, field, 1.0, 1.0)) for w in omega])
    bands = spectrum[1:].reshape(20, 8, 2, 2).mean(axis=1)
    expected = theory[1:].reshape(20, 8, 2, 2).mean(axis=1)
    error = np.abs(bands - expected).max() / np.abs(expected).max()
    ratio = (spectrum[0, 0, 1] / spectrum[0, 0, 0]).real
    ratio_theory = (theory[0, 0, 1] / theory[0, 0, 0]).real
    return error, ratio, ratio_theory, bands


iso_error, iso_ratio, iso_theory, iso_bands = compare_simulation(
    np.eye(2), 2.0, 11)
tilt_error, tilt_ratio, tilt_theory, _ = compare_simulation(
    np.array([[2.0, 1.0], [1.0, 2.0]]), 2.0, 12)
# sampling error: about 0.7 % per band, 1.8 % for the single zero bin
assert iso_error < 0.035 and tilt_error < 0.035
assert abs(iso_ratio - iso_theory) < 0.08 and abs(iso_theory) < 1e-12
assert abs(tilt_ratio - tilt_theory) < 0.08 and abs(tilt_theory) > 0.3
sim_imag = iso_bands[:, 0, 1].imag.max()
assert sim_imag > 0.5

# ---- Sum rule and equal-time commutator ----
sum_rule = 2 / np.pi * quad(
    lambda w: w * drude_xy(w, 2.0, 1.0, 1.0).imag, 0, np.inf, limit=300)[0]
assert abs(sum_rule - 2.0) < 1e-6
xs, ys, hb, qs, bs = sp.symbols("x y hbar q B", real=True)
psi = sp.Function("psi")(xs, ys)


def pi_x(f):
    return -sp.I * hb * sp.diff(f, xs) + qs * bs * ys / 2 * f


def pi_y(f):
    return -sp.I * hb * sp.diff(f, ys) - qs * bs * xs / 2 * f


assert sp.simplify(sp.expand(
    pi_x(pi_y(psi)) - pi_y(pi_x(psi)) - sp.I * hb * qs * bs * psi)) == 0

# ---- Worked example: rough regime of high-purity n-type GaAs ----
density, mobility, field, temperature = 1e19, 10.0, 0.2, 77.0   # SI units
length, mass_ratio, permittivity_ratio, band_gap = 10e-6, 0.067, 12.9, 1.5
e, hbar = const.e, const.hbar
mass = mass_ratio * const.m_e
kt = const.k * temperature
tau = mobility * mass / e
omega_c = -e * field / mass
sigma0 = density * e * mobility
f_c = abs(omega_c) / (2 * np.pi)


def thermal_factor(omega):
    x = hbar * omega / (2 * kt)
    return 2 * kt if x == 0 else 2 * kt * x / np.tanh(x)


def example_sigma(omega, mass_tensor=None):
    tensor = mass * np.eye(2) if mass_tensor is None else mass_tensor
    return conductivity(omega, tensor, -e * field, tau, density * e**2)


def current_noise(omega, sigma=None):
    """Spectrum of I_i = J_i / L for a cube, in A^2/Hz."""
    sigma = example_sigma(omega) if sigma is None else sigma
    return thermal_factor(omega) * length * hermitian_part(sigma)


for f in (0.0, 1e10, f_c, 2e11):
    w = 2 * np.pi * f
    s = example_sigma(w)
    assert abs(s[0, 0] - drude_xx(w, omega_c, tau, sigma0)) < 1e-10 * sigma0
    assert abs(s[0, 1] - drude_xy(w, omega_c, tau, sigma0)) < 1e-10 * sigma0
    n = current_noise(w)
    coherence = (2j * w * omega_c * tau**2
                 / (1 + (w**2 + omega_c**2) * tau**2))
    assert abs(n[0, 1] / n[0, 0] - coherence) < 1e-10
    plus = sigma0 / (1 + ((w - omega_c) * tau)**2)
    minus = sigma0 / (1 + ((w + omega_c) * tau)**2)
    powers = np.sort([plus, minus]) * thermal_factor(w) * length
    assert np.allclose(np.linalg.eigvalsh(n), powers, rtol=1e-9, atol=0)

w_small = 2 * np.pi * 1e8
slope_form = (4 * kt * length * sigma0 * omega_c * tau * w_small * tau
              / (1 + (omega_c * tau)**2)**2)
assert abs(current_noise(w_small)[0, 1].imag / slope_form - 1) < 1e-3

# delay of greatest cross-correlation, checked by inverse Fourier transform
wct = abs(omega_c) * tau
delay = np.arctan(wct) / wct                       # in units of tau
peak_correlation = np.exp(-delay) * np.sin(wct * delay)
inverse = quad(lambda w: 2 * drude_xy(w, wct, 1.0, 1.0).imag / np.pi,
               0, np.inf, weight="sin", wvar=delay, limlst=200)[0]
assert abs(inverse - peak_correlation) < 1e-5
grid = np.linspace(0, 8, 80001)
assert abs(grid[np.argmax(np.exp(-grid) * np.sin(wct * grid))] - delay) < 2e-4
rms_current = e / length * np.sqrt(density * length**3 * kt / mass)

# ---- Effects neglected in the example ----
permittivity = permittivity_ratio * const.epsilon_0


def sphere_ratio(f):
    """Im S_xy of an isolated sphere relative to the fixed-field case."""
    w = 2 * np.pi * f
    s = example_sigma(w)
    loaded = np.linalg.inv(np.linalg.inv(s)
                           + 1j / (3 * w * permittivity) * np.eye(2))
    assert abs(hermitian_part(loaded)[0, 1].real) < 1e-10 * sigma0
    return hermitian_part(loaded)[0, 1].imag / s[0, 1].imag


w_res = 2 * np.pi * f_c
tau_scale = tau * gamma(2.5) / gamma(2.0)


def energy_integrand(x):
    t = tau_scale / np.sqrt(x)
    s = drude_xy(w_res, omega_c, t, sigma0 * t / tau).imag
    return x**1.5 * np.exp(-x) / gamma(2.5) * s / sigma0


energy_ratio = (quad(energy_integrand, 0, 60, limit=300)[0] * sigma0
                / drude_xy(w_res, omega_c, tau, sigma0).imag)
band_density = 2 * (mass * kt / (2 * np.pi * hbar**2))**1.5
alpha = (1 - mass_ratio)**2 / band_gap             # 1/eV
strained = mass * np.array([[1.0, 0.025], [0.025, 1.0]])
strained_noise = current_noise(0.0, example_sigma(0.0, strained))
strained_ratio = (strained_noise[0, 1] / strained_noise[0, 0]).real
wavelength = const.c / (f_c * np.sqrt(permittivity_ratio))
plasma = np.sqrt(density * e**2 / (permittivity * mass)) / (2 * np.pi)

PA2 = 1e24                                         # A^2 to pA^2
print("TESTS")
print(f"lattice: kick vs noise, largest relative error {fdt_error:.1e}")
print(f"lattice, square: largest |Im xy| / largest entry {lattice_imag:.3f}")
print(f"lattice, tilted: largest |Re xy| / same scale {lattice_real:.3f}")
print(f"collisions, isotropic: largest band error {100*iso_error:.2f} %")
print(f"collisions, tilted masses: largest band error {100*tilt_error:.2f} %")
print(f"isotropic Sxy/Sxx at w=0: simulated {iso_ratio:.3f}, theory "
      f"{abs(iso_theory):.3f}")
print(f"tilted (masses 1 and 3) Sxy/Sxx at w=0: simulated {tilt_ratio:.3f}, "
      f"theory {tilt_theory:.3f}")
print(f"sum rule / (n q^2 w_c / m): {sum_rule/2:.6f}")
print("EXAMPLE INPUTS")
print(f"density {density*1e-6:.1e} cm^-3, mobility {mobility*1e4:.1e} cm2/Vs")
print(f"field {field} T, temperature {temperature} K, "
      f"cube side {length*1e6:.0f} um")
print(f"mass {mass_ratio} m_e, relative permittivity {permittivity_ratio}, "
      f"gap {band_gap} eV")
print("EXAMPLE RESULTS (two-sided spectra)")
print(f"scattering time {tau*1e12:.3f} ps, |w_c| tau {wct:.3f}")
print(f"cyclotron frequency {f_c*1e-9:.2f} GHz")
print(f"sigma0 {sigma0*1e-2:.4f} S/cm, sigma0*L {sigma0*length*1e6:.1f} uS")
print(f"noise without field at f=0: {2*kt*sigma0*length*PA2:.4f} pA^2/Hz")
static = example_sigma(0.0).real / sigma0
print(f"static sigma_xx/sigma0 {static[0,0]:.3f}, "
      f"sigma_xy/sigma0 {static[0,1]:.3f}")
print("f (GHz), Sxx, Re Sxy, Im Sxy (pA^2/Hz), Im Sxy/Sxx")
for f in (0.0, 1e10, 4e10, f_c, 2e11):
    n = current_noise(2 * np.pi * f)
    print(f"{f*1e-9:7.2f} {n[0,0].real*PA2:.5f} {abs(n[0,1].real)*PA2:.5f} "
          f"{n[0,1].imag*PA2:+.5f} {n[0,1].imag/n[0,0].real:+.4f}")
low, high = np.linalg.eigvalsh(current_noise(w_res)) * PA2
print(f"circular noise powers at f_c: {high:.5f} and {low:.5f} pA^2/Hz")
print(f"one-sided |Sxy| at f_c: "
      f"{2*abs(current_noise(w_res)[0,1])*PA2:.5f} pA^2/Hz")
print(f"rms current per axis {rms_current*1e9:.1f} nA")
print(f"delay of greatest |Cxy| {delay*tau*1e12:.3f} ps, "
      f"|Cxy|/Cxx(0) there {peak_correlation:.4f}")
print("NEGLECTED EFFECTS")
print(f"plasma frequency {plasma*1e-9:.1f} GHz")
print(f"isolated sphere, Im Sxy ratio to fixed field: "
      f"{sphere_ratio(1e10):.3f} at 10 GHz, {sphere_ratio(f_c):.3f} at f_c")
print(f"tau ~ energy^(-1/2), same mobility: Im Sxy ratio at f_c "
      f"{energy_ratio:.3f}")
print(f"quantum factor minus 1 at f_c {thermal_factor(w_res)/(2*kt)-1:.1e}")
print(f"Landau spacing / kT {hbar*abs(omega_c)/kt:.4f}")
print(f"degeneracy: density / band density {density/band_density:.1e}")
print(f"nonparabolic mass shift at 5kT/2: {100*5*alpha*kt/e:.2f} %")
print(f"masses 2.5 % above and below, axes at 45 deg: Re Sxy/Sxx at f=0 "
      f"{strained_ratio:.4f}")
print(f"rms v_x * tau / side {np.sqrt(kt/mass)*tau/length:.3f}, "
      f"side / wavelength at f_c {length/wavelength:.4f}")
print("verified")
```

Running it gives:

```
TESTS
lattice: kick vs noise, largest relative error 2.4e-07
lattice, square: largest |Im xy| / largest entry 0.879
lattice, tilted: largest |Re xy| / same scale 0.245
collisions, isotropic: largest band error 1.37 %
collisions, tilted masses: largest band error 1.21 %
isotropic Sxy/Sxx at w=0: simulated 0.028, theory 0.000
tilted (masses 1 and 3) Sxy/Sxx at w=0: simulated -0.516, theory -0.500
sum rule / (n q^2 w_c / m): 1.000000
EXAMPLE INPUTS
density 1.0e+13 cm^-3, mobility 1.0e+05 cm2/Vs
field 0.2 T, temperature 77.0 K, cube side 10 um
mass 0.067 m_e, relative permittivity 12.9, gap 1.5 eV
EXAMPLE RESULTS (two-sided spectra)
scattering time 3.809 ps, |w_c| tau 2.000
cyclotron frequency 83.56 GHz
sigma0 0.1602 S/cm, sigma0*L 160.2 uS
noise without field at f=0: 0.3407 pA^2/Hz
static sigma_xx/sigma0 0.200, sigma_xy/sigma0 -0.400
f (GHz), Sxx, Re Sxy, Im Sxy (pA^2/Hz), Im Sxy/Sxx
   0.00 0.06813 0.00000 +0.00000 +0.0000
  10.00 0.06986 0.00000 -0.01323 -0.1893
  40.00 0.09909 0.00000 -0.06414 -0.6473
  83.56 0.18039 0.00000 -0.16034 -0.8889
 200.00 0.02308 0.00000 -0.01583 -0.6859
circular noise powers at f_c: 0.34073 and 0.02004 pA^2/Hz
one-sided |Sxy| at f_c: 0.32069 pA^2/Hz
rms current per axis 211.5 nA
delay of greatest |Cxy| 2.109 ps, |Cxy|/Cxx(0) there 0.5142
NEGLECTED EFFECTS
plasma frequency 30.5 GHz
isolated sphere, Im Sxy ratio to fixed field: -2.210 at 10 GHz, 0.989 at f_c
tau ~ energy^(-1/2), same mobility: Im Sxy ratio at f_c 0.994
quantum factor minus 1 at f_c 2.3e-04
Landau spacing / kT 0.0521
degeneracy: density / band density 1.8e-04
nonparabolic mass shift at 5kT/2: 1.93 %
masses 2.5 % above and below, axes at 45 deg: Re Sxy/Sxx at f=0 -0.0250
rms v_x * tau / side 0.050, side / wavelength at f_c 0.0100
verified
```
